# Closed stopping number of the plasmon-pole electron gas

**The statement.** A point charge $Ze$ moves at constant velocity $\mathbf v$ through an electron gas of density $n$. Its energy loss per unit path is written

$$S=\frac{Z^2e^2\omega_p^2}{4\pi\varepsilon_0v^2}\,L=\frac{nZ^2e^4}{4\pi\varepsilon_0^2mv^2}\,L,\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0m},$$

which defines the stopping number $L$. If the gas responds through one mode per wave vector, with

$$\omega_k^2=\omega_p^2+\left(\frac{\hbar k^2}{2m}\right)^2,$$

then

$$L=\begin{cases}\operatorname{arcosh}\Lambda,&\Lambda>1\\[2pt]0,&\Lambda\le1\end{cases}\qquad\text{with}\quad\Lambda=\frac{mv^2}{\hbar\omega_p}.$$

Units are SI, $e>0$, and $m$ is the electron mass.

**The premises.** Four are used.

1. The projectile is a point charge on a straight line at constant speed, with $v\ll c$, so its field is the unretarded Coulomb field.
2. The gas is homogeneous, isotropic, neutralised by a uniform background, and in its ground state before the charge arrives.
3. The gas responds linearly to the charge, through a longitudinal relative permittivity $\varepsilon(k,\omega)$.
4. For each $k$ the whole response sits in one undamped mode of frequency $\omega_k$.

Premises 1 to 3 give the stopping integral. Premise 4 makes it elementary.

**The potential along the track.** Fields vary as $e^{i(\mathbf k\cdot\mathbf r-\omega t)}$. The charge density $Ze\,\delta(\mathbf r-\mathbf vt)$ contains, for each $\mathbf k$, the single frequency $\omega=\mathbf k\cdot\mathbf v$. Poisson's equation in the medium, $\varepsilon_0\varepsilon k^2\phi=\rho$, then gives the total potential. Subtracting the potential of the same charge in vacuum leaves the part induced in the gas:

$$\phi_{\rm ind}(\mathbf r,t)=\frac{Ze}{\varepsilon_0}\int\frac{d^3k}{(2\pi)^3}\,\frac{e^{i\mathbf k\cdot(\mathbf r-\mathbf vt)}}{k^2}\left[\frac1{\varepsilon(k,\mathbf k\cdot\mathbf v)}-1\right].$$

The subtraction removes the field of the point charge at its own position.

**The sign of the force.** The force along $\hat{\mathbf v}$ is $-Ze\,\hat{\mathbf v}\cdot\nabla\phi_{\rm ind}$ at $\mathbf r=\mathbf vt$, and the stopping $S$ is minus this force. The gradient brings down $i\mathbf k$, so

$$S=\frac{Z^2e^2}{\varepsilon_0}\int\frac{d^3k}{(2\pi)^3}\,\frac{i\,\mathbf k\cdot\hat{\mathbf v}}{k^2}\left[\frac1{\varepsilon(k,\mathbf k\cdot\mathbf v)}-1\right].$$

**Why the imaginary part survives.** Real fields require $\varepsilon(k,-\omega)=\varepsilon^*(k,\omega)$. Hence $\operatorname{Re}(1/\varepsilon)$ is even in $\omega$ and $\operatorname{Im}(1/\varepsilon)$ is odd. Do the angular integral first, at fixed $k$. Under $\mathbf k\to-\mathbf k$ the factor $\mathbf k\cdot\hat{\mathbf v}$ changes sign, and so does $\omega=\mathbf k\cdot\mathbf v$. The real part, together with the $-1$, therefore cancels between opposite directions. The imaginary part adds, and $i\cdot i=-1$ turns it into the loss function $\operatorname{Im}(-1/\varepsilon)$:

$$S=\frac{Z^2e^2}{\varepsilon_0}\int\frac{d^3k}{(2\pi)^3}\,\frac{\mathbf k\cdot\hat{\mathbf v}}{k^2}\,\operatorname{Im}\frac{-1}{\varepsilon(k,\mathbf k\cdot\mathbf v)}.$$

**From angle to frequency.** Let $\mu$ be the cosine of the angle between $\mathbf k$ and $\mathbf v$. Then $d^3k=2\pi k^2\,dk\,d\mu$, and $\omega=kv\mu$ gives $d\mu=d\omega/(kv)$ and $\mathbf k\cdot\hat{\mathbf v}=\omega/v$. The frequency runs from $-kv$ to $kv$. The product of $\omega$ and the odd loss function is even, so the range folds onto positive frequencies with a factor 2:

$$S=\frac{Z^2e^2}{2\pi^2\varepsilon_0v^2}\int_0^\infty\frac{dk}{k}\int_0^{kv}\omega\,\operatorname{Im}\frac{-1}{\varepsilon(k,\omega)}\,d\omega .$$

The upper limit $kv$ is kinematic: a charge at speed $v$ offers the wave vector $k$ no higher frequency.

**The strength of the pole.** Premise 4 says

$$\frac1{\varepsilon(k,\omega)}=1+\frac{A_k}{(\omega+i\eta)^2-\omega_k^2},\qquad\eta\to0^+.$$

The sign of $\eta$ puts both poles below the real axis, so that the response follows its cause. Partial fractions give

$$\frac1{(\omega+i\eta)^2-\omega_k^2}=\frac1{2\omega_k}\left[\frac1{\omega-\omega_k+i\eta}-\frac1{\omega+\omega_k+i\eta}\right],$$

and since $\operatorname{Im}(s+i\eta)^{-1}\to-\pi\delta(s)$,

$$\operatorname{Im}\frac{-1}{\varepsilon}=\frac{\pi A_k}{2\omega_k}\big[\delta(\omega-\omega_k)-\delta(\omega+\omega_k)\big].$$

The amplitude is no free parameter. For electrons whose interactions do not depend on velocity, the f-sum rule holds at each $k$:

$$\int_0^\infty\omega\,\operatorname{Im}\frac{-1}{\varepsilon(k,\omega)}\,d\omega=\frac{\pi}{2}\omega_p^2 .$$

The delta function gives $\pi A_k/2$ on the left, so $A_k=\omega_p^2$ for every $k$.

**Where the mode frequency disappears.** The inner integral of the stopping formula has the same integrand as the sum rule, but it stops at $kv$. It takes in the whole mode or misses it:

$$\int_0^{kv}\omega\,\operatorname{Im}\frac{-1}{\varepsilon}\,d\omega=\frac{\pi}{2}\omega_p^2\,\Theta(kv-\omega_k),$$

where $\Theta$ is the unit step. The weight $\omega$ has cancelled the $1/\omega_k$ of the pole: a mode of higher frequency takes more energy per quantum and is excited less often, in inverse proportion. Insertion gives

$$S=\frac{Z^2e^2\omega_p^2}{4\pi\varepsilon_0v^2}\int_0^\infty\frac{dk}{k}\,\Theta(kv-\omega_k),\qquad\text{so}\qquad L=\int_{\omega_k<kv}\frac{dk}{k}.$$

The stopping number is the logarithmic width of the band of wave vectors that the charge can excite. The dispersion enters through the edges of that band.

**An independent check of the prefactor.** Take free electrons at rest and a very heavy projectile, and put $\kappa=Ze^2/(4\pi\varepsilon_0)$. In the projectile's frame an electron arrives with speed $v$ and is deflected by $\theta$ with the Rutherford cross-section

$$\frac{d\sigma}{d\Omega}=\left(\frac{\kappa}{2mv^2}\right)^2\frac1{\sin^4(\theta/2)} .$$

The momentum transfer is $\hbar k=2mv\sin(\theta/2)$, and in the laboratory the electron gains $T=\hbar^2k^2/2m=2mv^2\sin^2(\theta/2)$. With $d\Omega=2\pi\sin\theta\,d\theta$,

$$n\int T\,d\sigma=\frac{\pi n\kappa^2}{mv^2}\int2\cot\frac\theta2\,d\theta=\frac{4\pi n\kappa^2}{mv^2}\int\frac{dk}{k},$$

because $dk/k=\tfrac12\cot(\theta/2)\,d\theta$. The factor $4\pi n\kappa^2/(mv^2)$ equals $nZ^2e^4/(4\pi\varepsilon_0^2mv^2)$, the prefactor in the definition of $L$. Binary collisions and the plasmon pole thus give the same weight to each interval $dk/k$ inside the band $\omega_k<kv$.

**The substitution that closes the integral.** Measure the square of the wave vector in the unit that makes the two terms of $\omega_k^2$ equal:

$$x=\frac{\hbar k^2}{2m\omega_p},\qquad \omega_k^2=\omega_p^2(1+x^2),\qquad k^2v^2=2\Lambda\,\omega_p^2\,x .$$

Both sides of $\omega_k<kv$ are positive, so squaring keeps the inequality equivalent. It becomes $1+x^2<2\Lambda x$, or, after division by $2x>0$,

$$\frac12\left(x+\frac1x\right)<\Lambda .$$

With $x=e^y$ the left side is $\cosh y$. Since $x\propto k^2$, the measure is $dk/k=dx/(2x)=dy/2$. Hence

$$L=\frac12\int_{\cosh y<\Lambda}dy .$$

For $\Lambda\le1$ no $y$ satisfies the condition, and $L=0$. For $\Lambda>1$ the condition is $|y|<\operatorname{arcosh}\Lambda$, an interval of length $2\operatorname{arcosh}\Lambda$, and the factor $\tfrac12$ leaves

$$L=\operatorname{arcosh}\frac{mv^2}{\hbar\omega_p}.$$

No term was dropped between the stopping integral and this line, so the formula is exact within the four premises.

**The edges of the band.** Undoing the substitution with $k_0=\sqrt{2m\omega_p/\hbar}$, the edges are

$$k_\pm=k_0\,e^{\pm L/2},\qquad k_+k_-=\frac{2m\omega_p}{\hbar}.$$

The band is symmetric about $k_0$ on a logarithmic scale. Below $k_0$ the term $\omega_p^2$ is the larger part of $\omega_k^2$; above $k_0$ the term $(\hbar k^2/2m)^2$ is. Each side contributes $L/2$. The long-wave collective range and the short-wave single-particle range therefore take equal shares of the stopping at every speed above threshold.

**What the threshold means.** The phase velocity of a mode follows from the same variables:

$$\frac{\omega_k^2}{k^2}=\frac{\hbar\omega_p}{m}\cosh y .$$

Its minimum lies at $y=0$, that is at $k_0$, and equals $v_c=\sqrt{\hbar\omega_p/m}$. A charge slower than $v_c$ keeps pace with no mode and loses no energy in this model. Above $v_c$ the excited wave vectors lie at an angle to the track given by

$$\mu=\frac{\omega_k}{kv}=\sqrt{\frac{\cosh y}{\Lambda}} .$$

At both edges of the band $\mu=1$ and the mode runs along the track; at the centre $\mu=\Lambda^{-1/2}$.

The stopping number starts continuously but with a vertical tangent. Since $\cosh L=\Lambda$, the expansion $\cosh L=1+L^2/2+\dots$ gives $L\simeq\sqrt{2(\Lambda-1)}$ just above threshold.

**How the logarithm arises.** For $\Lambda>1$,

$$L=\ln\!\left(\Lambda+\sqrt{\Lambda^2-1}\right)=\ln(2\Lambda)+\ln\frac{1+\sqrt{1-\Lambda^{-2}}}{2}.$$

The last term is negative and tends to zero as $\Lambda\to\infty$. Its expansion gives

$$L=\ln\frac{2mv^2}{\hbar\omega_p}-\frac1{4\Lambda^2}+O(\Lambda^{-4}).$$

So the logarithm is an upper bound on $L$ above threshold, and the difference vanishes as $v^{-4}$. At threshold itself the logarithm equals $\ln2$, while $L=0$.

The factor 2 can be read from the edges. From $e^L<2\Lambda$ follow

$$k_+<\frac{2mv}{\hbar},\qquad k_->\frac{\omega_p}{v},$$

and each bound is approached at high speed. The upper one is the largest momentum, divided by $\hbar$, that an electron at rest can receive from a very heavy projectile; the lower one is the wave vector at which a mode of frequency $\omega_p$ keeps pace with the charge. Their ratio is $2mv^2/(\hbar\omega_p)$.

**What constant velocity leaves out.** Let the projectile have mass $M$ and kinetic energy $E=\tfrac12Mv^2$. If it gives up momentum $\hbar\mathbf k$, its energy falls by

$$\frac{Mv^2}{2}-\frac{|M\mathbf v-\hbar\mathbf k|^2}{2M}=\hbar\mathbf k\cdot\mathbf v-\frac{\hbar^2k^2}{2M}.$$

The condition $\omega=\mathbf k\cdot\mathbf v$ keeps the first term. Within the band $k<2mv/\hbar$, so the second term is smaller than $\hbar kv$ by a factor below $m/M$. One quantum takes less than the fraction $4m/M$ of the energy: $\hbar\omega_k<\hbar k_+v<2mv^2=4(m/M)E$.

**The maximum of the stopping.** The prefactor falls with speed while $L$ rises. Using $\omega_p^2/v^2=m\omega_p/(\hbar\Lambda)$,

$$S=\frac{Z^2e^2m\omega_p}{4\pi\varepsilon_0\hbar}\,\frac{L}{\cosh L}.$$

The derivative of $L/\cosh L$ vanishes where $L\tanh L=1$. The function $L\tanh L$ grows steadily from zero without bound, so there is one root, $L=$ 1.200, at $\Lambda=$ 1.810. Since $S$ vanishes at threshold and at infinite speed and is positive between, this root is the maximum.

**Numbers: 200 keV protons and the valence electrons of silicon.** The valence electrons are replaced by a homogeneous model gas of assumed density $n=$ 2 × 10²³ cm$^{-3}$. The results below belong to this model.

The density gives $\hbar\omega_p=$ 16.6 eV. The proton has $Z=1$ and, from $E=\tfrac12Mv^2$, the speed $v=$ 6.19 × 10⁶ m/s, which is 0.0206 of the speed of light. Then $mv^2=2(m/M)E=$ 218 eV, and

$$\Lambda=\frac{mv^2}{\hbar\omega_p}$$

comes to 13.12. The stopping number is $L=\operatorname{arcosh}\Lambda=$ 3.266. The logarithm $\ln(2\Lambda)$ exceeds it by 0.0015.

The excited band runs from $k_-=$ 4.08 nm$^{-1}$ to $k_+=$ 107 nm$^{-1}$. The prefactor $e^2\omega_p^2/(4\pi\varepsilon_0v^2)$ is 23.9 eV/nm, and multiplication by $L$ gives

$S=$ **78.1 eV/nm**.

In the same model the threshold lies at a proton energy of 15.2 keV and the maximum of $S$ at 27.6 keV, so the chosen energy is on the falling side of the curve.

The assumed density enters twice, through the prefactor and through $\Lambda\propto n^{-1/2}$. At fixed speed

$$\frac{d\ln S}{d\ln n}=1-\frac{\coth L}{2L},$$

which is 0.846 here: a density higher by 1 % raises the computed stopping by about 0.846 %.